# Acoustic Backscattering and the Inverse-Square-Root Mobility Law in a Nanowire Subband: a numerical check

```python
"""Elastic acoustic-phonon backscattering in one parabolic nanowire subband.

Result under test (atomic units, kT is the thermal energy):
    1/tau_m = 2 D^2 kT / (C A v)
    mobility = sqrt(2/pi) C A / (D^2 m^(3/2) sqrt(kT))  ~  T^(-1/2)
D: deformation potential, C = density * (sound speed)^2, v: electron speed,
m: mass along the wire, A = 1 / integral |chi|^4 for transverse function chi.
Example: square hard-wall [100] silicon wire; material values are rough.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq

# ---------- conversion factors to atomic units ----------
BOHR = sc.physical_constants["Bohr radius"][0]
HARTREE = sc.physical_constants["Hartree energy"][0]
EV = sc.e / HARTREE
NM = 1e-9 / BOHR
KELVIN = sc.k / HARTREE
SPEED = sc.hbar / (sc.m_e * BOHR)              # m/s per atomic unit
MOBILITY = sc.e * BOHR**2 / sc.hbar * 1e4      # cm2/Vs per atomic unit
TIME_FS = sc.hbar / HARTREE * 1e15

# ---------- inputs (rough values for silicon) ----------
side_nm, temp = 4.0, 300.0
m_light, m_heavy = 0.19, 0.98
D_eV, density_si, sound_si = 9.0, 2330.0, 9000.0
optical_eV, optical_field = 0.062, 110.0       # eV, eV/nm (g-type phonon)
rough_nm, corr_nm = 0.2, 1.5                   # roughness rms and length
alpha_per_eV = 0.5                            # nonparabolicity

W, m, D = side_nm * NM, m_light, D_eV * EV
sound = sound_si / SPEED
C = density_si * sound_si**2 * BOHR**3 / HARTREE
rho = C / sound**2
A = 4 * W**2 / 9


def formula_mobility(T):
    return np.sqrt(2 / np.pi) * C * A / (D**2 * m**1.5 * np.sqrt(T * KELVIN))


def exponent(function, T, step=1.05):
    return np.log(function(T * step) / function(T / step)) / (2 * np.log(step))


# ---------- transverse form factor and effective area ----------
def form_factor(s):
    """Fourier transform of the ground density along one side, s = q*W."""
    x = s / (2 * np.pi)
    return np.sinc(x) + 0.5 * (np.sinc(x - 1) + np.sinc(x + 1))


ny = 4000
y = (np.arange(ny) + 0.5) / ny                 # position in units of W
dens = np.array([2 * np.sin(n * np.pi * y)**2 for n in (1, 2, 3)])
for s in (1.3, 2 * np.pi, 11.0):
    direct = np.mean(dens[0] * np.exp(1j * s * (y - 0.5)))
    assert abs(direct - form_factor(s)) < 1e-5
overlap = dens @ dens.T / ny / W               # integrals of chi_n^2 chi_m^2

s_grid = np.linspace(0, 80, 4001)
theta = (np.arange(200) + 0.5) * np.pi / 400
angular = 2 * np.pi * np.mean(
    form_factor(s_grid[:, None] * np.cos(theta))**2
    * form_factor(s_grid[:, None] * np.sin(theta))**2, axis=1)
phonon_sum = np.sum(s_grid * angular) * (s_grid[1] - s_grid[0])
phonon_sum /= 4 * np.pi**2 * W**2
assert abs(phonon_sum * A - 1) < 2e-3
assert abs(overlap[0, 0]**2 * A - 1) < 1e-6

# ---------- exact reflection from classical thermal strain ----------
kT = temp * KELVIN
v_th = np.sqrt(kT / m)
S = D**2 * kT / (C * A)
rng = np.random.default_rng(7)
samples, slices = 40000, 100
length = 0.01 * v_th**2 / S
a = length / slices
right = np.ones(samples, complex)
left = np.zeros(samples, complex)
for j in range(slices - 1, -1, -1):            # from exit back to entrance
    strain = rng.normal(size=samples) * np.sqrt(kT / (C * A * a))
    beta = D * strain * a / v_th
    phase = np.exp(2j * m * v_th * (j + 0.5) * a)
    right, left = (right + 1j * beta * (right + left / phase),
                   left - 1j * beta * (right * phase + left))
reflection = np.mean(abs(left / right)**2)
reflection_rule = S * length / v_th**2
assert abs(reflection / reflection_rule - 1) < 0.04  # sampling and 2nd order


# ---------- Boltzmann equation with true phonon energies ----------
def inelastic_mobility(T, speed_factor=1.0, cells=7):
    """Matrix solution; C is fixed while the sound speed is scaled."""
    kt, c = T * KELVIN, sound * speed_factor
    dk = 2 * m * c / (cells + 0.5)             # threshold lies on cell edges
    k = (np.arange(int(6.5 * np.sqrt(m * kt) / dk)) + 0.5) * dk
    energy = k**2 / (2 * m)
    change = energy[None, :] - energy[:, None]
    q = abs(change) / c
    x = abs(change) / kt
    np.fill_diagonal(x, 1.0)                   # there q = 0, so no scattering
    base = D**2 * q**2 * (1 / np.expm1(x) + (change < 0)) / (8 * np.pi**2 * C)

    def kernel(sign):
        perp2 = q**2 - (sign * k[None, :] - k[:, None])**2
        s = W * np.sqrt(np.maximum(perp2, 0))
        return base * np.interp(s, s_grid, angular, right=0) * (perp2 > 0)

    forward, back = kernel(1), kernel(-1)
    matrix = back - forward
    matrix[np.diag_indices(len(k))] += (forward + back).sum(axis=1)
    response = np.linalg.solve(matrix * dk, k / m)
    weight = np.exp(-energy / kt)
    return np.sum(weight * k / m * response) / np.sum(weight) / kt


slow300 = inelastic_mobility(300.0, 0.15, 4)
slow150 = inelastic_mobility(150.0, 0.15, 4)
slow_ratio = slow300 / formula_mobility(300.0)
slow_exponent = np.log(slow300 / slow150) / np.log(2)
assert abs(slow_ratio - 1) < 0.02              # residual phonon energy, mesh
assert abs(slow_exponent + 0.5) < 0.02

full = {T: inelastic_mobility(T) for T in (100.0, 200.0, 300.0)}
fine300 = inelastic_mobility(300.0, 1.0, 15)
mesh_shift = abs(fine300 / full[300.0] - 1)
assert mesh_shift < 0.02

# ---------- neglected effects ----------
E_light = np.pi**2 / (2 * m_light * W**2)
E_heavy = np.pi**2 / (2 * m_heavy * W**2)
lateral = np.exp(-((y[::10, None] - y[None, ::10]) * side_nm / corr_nm)**2)
density_row = dens[0, ::10] / dens[0, ::10].sum()
lateral_factor = density_row @ lateral @ density_row


def relaxation_mobility(T, optical=False, rough=False):
    kt = T * KELVIN
    k = (np.arange(20000) + 0.5) * 8 * np.sqrt(m * kt) / 20000
    v, energy = k / m, k**2 / (2 * m)
    rate = 2 * D**2 * kt / (C * A * v)
    if optical:
        w = optical_eV * EV
        field = optical_field * EV / NM
        n = 1 / np.expm1(w / kt)
        inverse_v = n / np.sqrt(2 * (energy + w) / m)
        above = energy > w
        inverse_v[above] += (n + 1) / np.sqrt(2 * (energy[above] - w) / m)
        rate = rate + field**2 / (rho * w * A) * inverse_v
    if rough:
        shift2 = 2 * (2 * rough_nm / side_nm)**2 * (E_light**2 + E_heavy**2)
        corr = corr_nm * NM
        power = shift2 * np.sqrt(np.pi) * corr * np.exp(-(k * corr)**2)
        rate = rate + 2 * power * lateral_factor / v
    weight = np.exp(-energy / kt)
    return np.sum(weight * v**2 / rate) / np.sum(weight) / kt


assert abs(relaxation_mobility(temp) / formula_mobility(temp) - 1) < 1e-5


def subband_mobility(T):
    """Elastic acoustic scattering among three heavy-direction subbands."""
    kt = T * KELVIN
    k = (np.arange(20000) + 0.5) * 8 * np.sqrt(m * kt) / 20000
    bottoms = E_heavy * (np.array([1, 2, 3])**2 - 1)
    top = bottom_sum = 0.0
    for i in range(3):
        total = bottoms[i] + k**2 / (2 * m)
        rate = np.zeros_like(k)
        for j in range(3):
            kinetic = total - bottoms[j]
            if i == j:
                kinetic = k**2 / (2 * m)
            ok = kinetic > 0
            rate[ok] += (2 * D**2 * kt / C * overlap[0, 0] * overlap[i, j]
                         / np.sqrt(2 * kinetic[ok] / m))
        weight = np.exp(-total / kt)
        top += np.sum(weight * (k / m)**2 / rate)
        bottom_sum += np.sum(weight)
    return top / bottom_sum / kt


def degenerate_mobility(T, line_density_nm):
    """Ground subband only: Fermi statistics, four valleys, elastic rate."""
    kt = T * KELVIN
    dk = 14 * np.sqrt(m * kt) / 8000
    k = (np.arange(8000) + 0.5) * dk
    x, v = k**2 / (2 * m * kt), k / m

    def occupation(eta):
        return 1 / (1 + np.exp(x - eta))

    def carriers(eta):
        return 8 * np.sum(occupation(eta)) * dk / np.pi

    eta = brentq(lambda e: carriers(e) - line_density_nm / NM, -40, 60)
    f = occupation(eta)
    tau = C * A * v / (2 * D**2 * kt)
    return np.sum(v**2 * tau * f * (1 - f)) / np.sum(f) / kt


cold_exponent = exponent(lambda T: degenerate_mobility(T, 1.0), 30.0)
assert abs(cold_exponent + 1) < 0.03
assert abs(degenerate_mobility(300., 1e-4) / formula_mobility(300.) - 1) < 1e-3

upper = sum(np.exp(-E_heavy * (n * n - 1) / kT) for n in (2, 3))
valley_gap = E_light - E_heavy
other = 0.5 * np.sqrt(m_heavy / m_light) * np.exp(-valley_gap / kT)
mass_factor = np.sqrt(1 + 4 * alpha_per_eV * (E_light + E_heavy) / EV)
tau_th = v_th / (2 * S)
mu0 = formula_mobility(temp)

# ---------- output ----------
print(f"Wire side: {side_nm:.1f} nm; temperature: {temp:.0f} K")
print(f"Mass along wire: {m_light:.2f} m_e; heavy mass: {m_heavy:.2f} m_e")
print(f"Deformation potential: {D_eV:.1f} eV")
print(f"Mass density: {density_si:.0f} kg/m3; sound: {sound_si:.0f} m/s")
print(f"Elastic constant C: {C / EV * NM**3:.1f} eV/nm3")
print(f"Effective area A: {A / NM**2:.3f} nm2")
print(f"Phonon transverse sum times A: {phonon_sum * A:.5f}")
print(f"Thermal energy: {kT / EV:.5f} eV")
print(f"Thermal speed sqrt(kT/m): {v_th * SPEED:.4g} m/s")
print(f"Scattering strength S: {S / EV**2 / NM:.4g} eV2 nm")
print(f"Backscattering time at thermal speed: {2*tau_th*TIME_FS:.1f} fs")
print(f"Momentum relaxation time there: {tau_th*TIME_FS:.1f} fs")
print(f"Mean free path v*tau_m there: {v_th*tau_th/NM:.1f} nm")
print(f"Level width hbar/tau_m there: {1/tau_th/EV:.5f} eV")
print(f"Reflection, transfer matrices: {reflection:.5f}")
print(f"Reflection, derived rate: {reflection_rule:.5f}")
print(f"Acoustic mobility, formula: {mu0*MOBILITY:.1f} cm2/Vs")
print(f"Same mobility: {mu0*MOBILITY*1e-4:.4f} m2/Vs")
print(f"Slow-sound Boltzmann / formula, 300 K: {slow_ratio:.4f}")
print(f"Slow-sound exponent, 150 to 300 K: {slow_exponent:.4f}")
for T, value in full.items():
    base_mu = formula_mobility(T)
    print(f"{T:.0f} K: formula {base_mu*MOBILITY:.1f}, true phonon energies "
          f"{value*MOBILITY:.1f} cm2/Vs, ratio {value/base_mu:.4f}")
print(f"Mesh shift of the 300 K inelastic result: {100*mesh_shift:.3f} %")
print(f"Inelastic exponent at 300 K: {exponent(inelastic_mobility, temp):.3f}")
print(f"Gap to second subband: {3*E_heavy/EV:.4f} eV")
print(f"Upper-subband / ground population: {upper:.4f}")
print(f"Gap to other valleys: {valley_gap/EV:.4f} eV")
print(f"Other-valley / ground population: {other:.4f}")
print(f"Three-subband mobility: {subband_mobility(temp)*MOBILITY:.1f} cm2/Vs")
print(f"Three-subband exponent: {exponent(subband_mobility, temp):.3f}")
print(f"Intervalley phonon: {optical_eV:.3f} eV, {optical_field:.0f} eV/nm")
print(f"Roughness rms: {rough_nm:.1f} nm; correlation: {corr_nm:.1f} nm")
for label, opt, rgh in (("intervalley", True, False),
                        ("roughness", False, True), ("both", True, True)):
    def model(T):
        return relaxation_mobility(T, opt, rgh)
    print(f"Acoustic + {label}: {model(temp)*MOBILITY:.1f} cm2/Vs, "
          f"exponent {exponent(model, temp):.3f}")
for line in (0.05, 1.0):
    def model(T):
        return degenerate_mobility(T, line)
    print(f"One subband, line density {line:.2f} /nm: mobility / formula "
          f"{model(temp)/mu0:.4f}, exponent {exponent(model, temp):.3f}")
print(f"Elastic-limit exponent, one subband, 30 K, 1.00 /nm: {cold_exponent:.3f}")
print(f"Nonparabolicity: {alpha_per_eV:.1f} /eV")
print(f"Confinement energy: {(E_light+E_heavy)/EV:.4f} eV")
print(f"Nonparabolic mass factor: {mass_factor:.3f}")
print(f"Mobility factor from subband-bottom mass only: {mass_factor**-1.5:.3f}")
print("success")
```

Running it gives:

```
Wire side: 4.0 nm; temperature: 300 K
Mass along wire: 0.19 m_e; heavy mass: 0.98 m_e
Deformation potential: 9.0 eV
Mass density: 2330 kg/m3; sound: 9000 m/s
Elastic constant C: 1178.0 eV/nm3
Effective area A: 7.111 nm2
Phonon transverse sum times A: 1.00000
Thermal energy: 0.02585 eV
Thermal speed sqrt(kT/m): 1.547e+05 m/s
Scattering strength S: 0.00025 eV2 nm
Backscattering time at thermal speed: 268.1 fs
Momentum relaxation time there: 134.1 fs
Mean free path v*tau_m there: 20.7 nm
Level width hbar/tau_m there: 0.00491 eV
Reflection, transfer matrices: 0.00972
Reflection, derived rate: 0.01000
Acoustic mobility, formula: 1980.2 cm2/Vs
Same mobility: 0.1980 m2/Vs
Slow-sound Boltzmann / formula, 300 K: 0.9995
Slow-sound exponent, 150 to 300 K: -0.4916
100 K: formula 3429.8, true phonon energies 3609.7 cm2/Vs, ratio 1.0524
200 K: formula 2425.2, true phonon energies 2346.3 cm2/Vs, ratio 0.9674
300 K: formula 1980.2, true phonon energies 1926.9 cm2/Vs, ratio 0.9731
Mesh shift of the 300 K inelastic result: 0.042 %
Inelastic exponent at 300 K: -0.475
Gap to second subband: 0.0719 eV
Upper-subband / ground population: 0.0625
Gap to other valleys: 0.0997 eV
Other-valley / ground population: 0.0240
Three-subband mobility: 1681.6 cm2/Vs
Three-subband exponent: -0.842
Intervalley phonon: 0.062 eV, 110 eV/nm
Roughness rms: 0.2 nm; correlation: 1.5 nm
Acoustic + intervalley: 1382.8 cm2/Vs, exponent -1.086
Acoustic + roughness: 845.6 cm2/Vs, exponent 0.372
Acoustic + both: 603.7 cm2/Vs, exponent -0.152
One subband, line density 0.05 /nm: mobility / formula 1.0130, exponent -0.506
One subband, line density 1.00 /nm: mobility / formula 1.3558, exponent -0.679
Elastic-limit exponent, one subband, 30 K, 1.00 /nm: -0.988
Nonparabolicity: 0.5 /eV
Confinement energy: 0.1477 eV
Nonparabolic mass factor: 1.138
Mobility factor from subband-bottom mass only: 0.824
success
```
